Amphoteric interface states and threshold shifts in p-channel and n-channel transistors

**Q:** Suppose bias temperature stress leaves a p-channel and an n-channel silicon transistor with the same damage: positive charge in the oxide and new interface states. I am told that the interface states enlarge the threshold shift in one and reduce it in the other. How can the same defect do both?

**A:** The charge of an interface state is not fixed when the state is created. An amphoteric state can hold no electron, one or two, and its charge is then +q, 0 or −q. A silicon dangling bond at the Si/SiO₂ interface is an example. Which charge it takes depends on the Fermi level at the silicon surface, and inversion moves that level in opposite directions in the two transistors. The oxide charge, which I take as fixed during the measurement, has one sign in both.

**Q:** Before we discuss the states, how does a charge at the interface move the threshold?

**A:** Let ψ_s be the surface potential relative to the silicon bulk, Q_si the silicon charge per area, and Q_d the damage charge per area, all placed at the interface for now and smeared into a laterally uniform sheet. The gate is a metal. With V₀ for the constant work-function term and V_ox for the voltage across the oxide,

V_G = V₀ + ψ_s + V_ox.

Count the oxide field E as positive when it points from gate to silicon. The field vanishes deep in the silicon, so Gauss's law gives ε_ox E = −(Q_si + Q_d). With V_ox = E t_ox and C_ox = ε_ox/t_ox,

V_G = V₀ + ψ_s − (Q_si + Q_d)/C_ox.

Now compare the transistor before and after stress at the same inversion charge. In equilibrium ψ_s determines the carrier distribution in the silicon, and the inversion charge grows steadily with the band bending. Equal inversion charge therefore means equal ψ_s and equal Q_si. Both cancel in the difference, leaving

ΔV_T = −Q_d/C_ox.

Let there be N_ox positive oxide charges and N_it interface states per area, with mean charge zq per state. Then Q_d = q(N_ox + zN_it), and

ΔV_T = −q(N_ox + zN_it)/C_ox.

Positive charge moves either threshold towards negative gate voltage. What remains is the sign of z.

**Q:** Where is the surface Fermi level at threshold?

**A:** Measure it from the intrinsic level at the same place and call it μ. For nondegenerate carriers, n = n_i exp(μ/kT) and p = n_i exp(−μ/kT), with μ and kT in eV. If the body doping is N, the bulk Fermi level lies a distance

φ_F = kT ln(N/n_i)

from the intrinsic level. An n-channel transistor has a p-type body, so μ = −φ_F in its bulk. A p-channel transistor has an n-type body, so there μ = +φ_F.

Threshold is defined by a surface density of minority carriers equal to the bulk density of majority carriers. For the n-channel device this reads

n_i exp(μ_s/kT) = N = n_i exp(φ_F/kT),

so μ_s = +φ_F. For the p-channel device the surface holes must satisfy n_i exp(−μ_s/kT) = N, so μ_s = −φ_F. The bands have bent by 2φ_F in each case, in opposite directions.

**Q:** And what do the states do at these two positions?

**A:** Each state has two levels. The lower one, E₁, is the energy for adding the first electron; the upper one, E₂, is the energy for adding the second. They differ by U because the two electrons repel each other. I put their midpoint at the intrinsic level, so E₁ = −U/2 and E₂ = +U/2.

If the Fermi level is below both levels, the state is empty and positive. Between them it holds one electron and is neutral. Above both it holds two and is negative. When φ_F exceeds U/2 by several kT, the p-channel threshold falls in the first range and the n-channel threshold in the last.

**Q:** That is a zero-temperature picture. What replaces it at finite temperature?

**A:** In equilibrium with the silicon, a configuration with m electrons and energy E has weight exp[(mμ − E)/kT]. The empty state has weight 1. A single electron can have either spin, which gives two configurations of energy −U/2 and a total weight 2 exp[(μ + U/2)/kT]. The pair has energy E₁ + E₂ = 0 and weight exp(2μ/kT). With x = μ/kT and a = exp(U/2kT), the mean charge is

z = (1 − e²ˣ)/(1 + 2a eˣ + e²ˣ).

Divide numerator and denominator by 2eˣ. The numerator becomes (e⁻ˣ − eˣ)/2 = −sinh x, and the denominator becomes cosh x + a:

z = −sinh x/(cosh x + a).

This is odd in μ: equal distances below and above the intrinsic level give equal and opposite charges. Its slope is

dz/dx = −[cosh x (cosh x + a) − sinh² x]/(cosh x + a)²
= −(1 + a cosh x)/(cosh x + a)²,

where cosh² x − sinh² x = 1 was used. The slope is negative everywhere, so deeper inversion brings |z| closer to 1 and cannot reverse its sign.

Writing |z| for the magnitude at threshold, the two shifts are

p-channel: ΔV_T = −q(N_ox + |z|N_it)/C_ox
n-channel: ΔV_T = −q(N_ox − |z|N_it)/C_ox.

A p-channel threshold that is already negative grows in magnitude. If |z|N_it is smaller than N_ox, a positive n-channel threshold is lowered, but by less than the oxide charge alone would lower it.

**Q:** Can you put numbers on this?

**A:** Take 2.00 nm of SiO₂, with C_ox = 1.727 μF/cm², and a body doping of 3.0×10¹⁷ cm⁻³. Let N_ox = 3.0×10¹¹ cm⁻² and N_it = 2.0×10¹¹ cm⁻², with levels 0.30 eV below and above the intrinsic level.

At 300 K, kT = 0.02585 eV. Density-of-states masses of 1.08 and 0.81 electron masses and a gap of 1.1245 eV give n_i = 8.14×10⁹ cm⁻³. The measured value is nearer 9.7×10⁹ cm⁻³; using it lowers φ_F below by 0.005 eV and changes the 300 K shifts by about 0.02 mV. Hence

φ_F = 0.02585 × ln(3.0×10¹⁷/8.14×10⁹) = 0.450 eV.

This is much larger than kT, so sinh and cosh of φ_F/kT are both close to half the growing exponential, and

|z| ≈ 1/{1 + 2 exp[(U/2 − φ_F)/kT]} = 1/(1 + 0.006) = 0.994.

Nearly every state is charged. The oxide contributes

−(1.602×10⁻¹⁹ × 3.0×10¹¹)/(1.727×10⁻⁶) V = −27.8 mV.

The interface part has magnitude 27.84 × (2/3) × 0.994 = 18.45 mV. I keep the second decimal so that the sums can be followed:

p-channel: −27.84 − 18.45 = −46.29 mV
n-channel: −27.84 + 18.45 = −9.39 mV.

The shifts are about −46 and −9 mV, a ratio of five from identical damage. This ratio belongs to the uniform sheet. The actual charges lie about 14 nm apart under 2 nm of oxide, and each changes the carrier energy near it by one to a few kT. The mean surface potential still follows the sheet formula, but the mean carrier density does not. A rough estimate with randomly placed point charges, at equal mean inversion charge, gives about −40 mV and −15 to −25 mV. The contrast keeps its sign, with a ratio nearer two or three.

**Q:** Which of the two levels is responsible for which effect?

**A:** Forbid the doubly occupied state and keep the other two charge states. The defect is then a donor, positive or neutral. The p-channel shift remains −46 mV, but the n-channel shift becomes −28 mV, the oxide value: the cancellation has gone. Now forbid the empty state instead. The defect is an acceptor, neutral or negative. The n-channel shift remains −9 mV, while the p-channel shift falls to the oxide value. The lower level supplies the reinforcement and the upper level the cancellation.

**Q:** Is it really the Fermi level that matters, and not the type of transistor?

**A:** Yes, and other bias points of the same devices show it. When the surface Fermi level passes the intrinsic level, μ_s = 0 and z = 0. The gate voltage for that condition moves by −28 mV in both transistors, which isolates the oxide charge.

At flat band the surface has the bulk value of μ, opposite to its value at threshold. The interface charge changes sign, and the flat-band shifts are −9 mV for the p-channel device and −46 mV for the n-channel device. The two results have changed places.

If the two transistors have equal damage, C_ox and φ_F, and the levels lie symmetrically about the intrinsic level as assumed here, their thresholds also separate the contributions. Half the sum of the shifts is −qN_ox/C_ox, and half their difference, n-channel minus p-channel, is q|z|N_it/C_ox.

**Q:** Why do you say that the n-channel shift is only partly cancelled?

**A:** That is a condition on the damage:

|z|N_it < N_ox.

Here the two charges balance at N_it = N_ox/|z| = 3.02×10¹¹ cm⁻². With N_it = 6.0×10¹¹ cm⁻² and the same oxide charge, the n-channel threshold rises by 27.5 mV instead of falling. If the oxide charge were negative, the roles would be exchanged: the states would reinforce it in the n-channel device and oppose it in the p-channel device.

The levels matter too. If φ_F = U/2, the approximate formula gives |z| = 1/3. If φ_F is several kT smaller than U/2, the states are almost neutral at threshold and have little effect in either transistor.

**Q:** How close is this to a real device at its temperature of use?

**A:** The parameters are rough values in the regime of a stressed thin-oxide transistor. Real dangling-bond levels are spread in energy, and the device may be hotter than 300 K. Take 125 °C as an example. At 398 K the larger n_i reduces φ_F to 0.386 eV. With sharp levels, |z| falls to 0.859 and the shifts become −44 and −12 mV. If each level also has an independent normal spread of 0.08 eV, a numerical average gives |z| = 0.733. A fully charged set of states would contribute 18.45/0.994 = 18.56 mV, so this average contributes 13.6 mV, and the shifts are about −41 and −14 mV. The contrast weakens but keeps its sign. These 398 K values depend on the rough n_i: a fit to measured n_i gives φ_F = 0.378 eV and |z| = 0.83 and 0.71, which moves the shifts by up to 0.6 mV. The position of the levels matters as well. Raising both sharp levels by 0.05 eV lowers the n-channel |z| only to 0.96 at 300 K, but to 0.59 at 398 K, where the n-channel shift becomes −17 mV.

The model also assumes that the oxide charge stays fixed, which may fail. Going from negative stress bias to n-channel inversion brings electrons to the interface, and some may tunnel into nearby oxide defects and neutralize them. Losing 34% of N_ox would bring the n-channel shift to zero in this example. The states must also have time to reach equilibrium; a gate sweep faster than their capture or emission of carriers can leave them with another charge, which this model does not size.

**Q:** Does it matter that the oxide charge is not exactly at the interface?

**A:** It does in a thin oxide. Put a sheet of charge σ at depth d from the interface. The field F between sheet and silicon is fixed by the silicon and interface charges. Between gate and sheet, Gauss's law gives F − σ/ε_ox. Therefore

V_ox = (F − σ/ε_ox)(t_ox − d) + Fd
= Ft_ox − (σ/C_ox)(1 − d/t_ox).

The sheet's effect is reduced by the factor 1 − d/t_ox. For charge spread evenly over the last 0.5 nm, the mean depth is 0.25 nm and the factor is 0.875. At 300 K the oxide part becomes −24.4 mV, and the shifts are −43 and −6 mV.

**Q:** What about quantum confinement of the carriers?

**A:** A numerical solution of Poisson's equation for the undamaged device gives an oxide field of 0.87 MV/cm at threshold, far below a rough breakdown field of 10 MV/cm.

The silicon surface field is one third of the oxide field, by the ratio of permittivities 3.9/11.7. In a triangular well with this field, the lowest level lies 0.08 eV above the band edge for an electron of mass 0.92 and 0.11 eV for a hole of mass 0.29, in electron masses. Reaching the same inversion charge then needs more band bending, which takes μ_s further from the intrinsic level. Since |z| cannot exceed 1, this changes either 300 K shift for sharp levels by at most 18.56 − 18.45 ≈ 0.1 mV. When the states are already almost fully charged, confinement moves the threshold itself but hardly the shift caused by the damage. When they are not, it matters: the extra bending of about 0.05 V changes the shifts by about 1 mV for spread levels at 300 K and by about 2 mV at 398 K, in the direction of a stronger contrast.

Numbers in the example were calculated in double precision.
